# How site disorder lowers the lattice coupling needed to trap holes: a numerical check

```python
"""Asymmetric Holstein dimer: disorder and the coupling needed to trap a hole.

Result under test, for one hole on two sites with a classical lattice:
  coupling for polarization m_star: t/sqrt(1-m_star^2) - delta/(2 m_star)
  coupling for bistability: (t^(2/3) + (delta/2)^(2/3))^(3/2)
The first falls with disorder, the second rises.

t      transfer energy (eV)
delta  level difference, site 1 being the deep site (eV)
ep     relaxation energy g^2/(2 K) of a fully localized hole (eV)
m      occupation of site 1 minus occupation of site 2
K, g   stiffness (eV/angstrom^2) and coupling (eV/angstrom)
gain   energy gained by letting the two distortions become unequal (eV)
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq, minimize
from scipy.special import erfc

# Round model values, roughly typical of a hole in amorphous SiO2
t = 0.50
ep_example = 0.45
delta_example = 0.30
sigma = 0.20
phonon = 0.06
distance = 2.6
mass_u = 16.0
m_star = 0.60
temperature = 300.0
field_MV_cm = 5.0
neighbours = 6

kT = const.k * temperature / const.e
angular_frequency = phonon * const.e / const.hbar
K = mass_u * const.atomic_mass * angular_frequency**2 / const.e * 1e-20


def hole_state(delta, x, g):
    """Lowest energy and amplitudes of the hole at fixed distortions."""
    h = np.array([[-delta / 2 - g * x[0], -t],
                  [-t, delta / 2 - g * x[1]]])
    values, vectors = np.linalg.eigh(h)
    return values[0], np.abs(vectors[:, 0])


def relax(delta, ep):
    """Minimize the total energy over both distortions, from the deep site."""
    g = np.sqrt(2 * ep * K)

    def total(x):
        return hole_state(delta, x, g)[0] + K * np.dot(x, x) / 2

    start = np.array([g / K, 0.1 * g / K])
    found = minimize(total, start, method="Nelder-Mead",
                     options={"xatol": 1e-9, "fatol": 1e-14,
                              "maxiter": 3000, "maxfev": 6000})
    c = hole_state(delta, found.x, g)[1]
    return c[0]**2 - c[1]**2, found.fun, found.x, c


def unequal_gain(delta, ep):
    """Energy with equal distortions minus the fully relaxed energy."""
    g = np.sqrt(2 * ep * K)
    x = np.full(2, g / (2 * K))
    equal = hole_state(delta, x, g)[0] + K * np.dot(x, x) / 2
    return equal - relax(delta, ep)[1]


def bare_polarization(delta):
    c = hole_state(delta, np.zeros(2), 0.0)[1]
    return c[0]**2 - c[1]**2


def threshold_formula(delta, transfer=t):
    return transfer / np.sqrt(1 - m_star**2) - delta / (2 * m_star)


def threshold_direct(delta):
    return brentq(lambda ep: relax(delta, ep)[0] - m_star,
                  0.02, 1.2, xtol=1e-9)


def balance_root(delta, ep):
    return brentq(lambda m: t * m / np.sqrt(1 - m * m) - delta / 2 - ep * m,
                  0.0, 1 - 1e-12, xtol=1e-13)


# Localization threshold: direct lattice minimization against the formula
deltas = [0.0, 0.15, 0.30, 0.60]
direct_thresholds = [threshold_direct(d) for d in deltas]
for d, value in zip(deltas, direct_thresholds):
    assert abs(value - threshold_formula(d)) < 1e-5
delta_limit = 2 * t * m_star / np.sqrt(1 - m_star**2)
assert abs(bare_polarization(delta_limit) - m_star) < 1e-10

# Increment balance, on weak and strong coupling
for d, ep in [(0.30, 0.45), (0.10, 0.70), (0.50, 0.20)]:
    assert abs(relax(d, ep)[0] - balance_root(d, ep)) < 1e-5

# Symmetric dimer on both sides of its sharp threshold
m_below = relax(0.0, 0.9 * t)[0]
m_above = relax(0.0, 1.2 * t)[0]
assert abs(m_below) < 1e-4
assert abs(m_above - np.sqrt(1 - 1 / 1.2**2)) < 1e-5


def energy_account(delta, ep):
    """Transfer cost, site gain and lattice gain relative to m = 0."""
    m, _, x, c = relax(delta, ep)
    g = np.sqrt(2 * ep * K)
    lattice = K * np.dot(x, x) / 2 - g * np.dot(x, c**2)
    equal_x = np.full(2, g / (2 * K))
    reference = K * np.dot(equal_x, equal_x) / 2 - g * np.sum(equal_x) / 2
    cost = t * (1 - 2 * c[0] * c[1])
    return cost, delta * m / 2, reference - lattice


account_sym = energy_account(0.0, direct_thresholds[0])
account_dis = energy_account(delta_example, direct_thresholds[2])
lattice_saving = account_sym[2] - account_dis[2]
assert abs(lattice_saving / account_dis[1] - 0.5) < 1e-3

# Disorder increases the gain from unequal distortion
m_example, _, x_example, _ = relax(delta_example, ep_example)
m_bare = bare_polarization(delta_example)
gain_example = unequal_gain(delta_example, ep_example)
gain_sym = unequal_gain(0.0, ep_example)
step = 1e-3
slope = (unequal_gain(delta_example + step, ep_example)
         - unequal_gain(delta_example - step, ep_example)) / (2 * step)
assert abs(slope - (m_example - m_bare) / 2) < 1e-5
assert m_example > m_bare and slope > 0
assert abs(gain_sym) < 1e-8
assert abs(unequal_gain(50.0, ep_example) - ep_example / 2) < 1e-3

# Amplification of a weak bias by the lattice
weak = 1e-3
amplification = relax(weak, ep_example)[0] / bare_polarization(weak)
assert abs(amplification * (1 - ep_example / t) - 1) < 3e-3


def count_minima(delta, ep):
    """Minima of the adiabatic potential along the unequal distortion."""
    u = np.linspace(-1, 1, 4001)
    h = np.zeros((u.size, 2, 2))
    h[:, 0, 0] = -delta / 2 - ep * u
    h[:, 1, 1] = delta / 2 + ep * u
    h[:, 0, 1] = h[:, 1, 0] = -t
    potential = np.linalg.eigvalsh(h)[:, 0] + ep * u**2 / 2
    change = np.diff(potential)
    return int(np.sum((change[:-1] < 0) & (change[1:] >= 0)))


def bistability_direct(delta):
    low, high = 0.5 * t, 4 * t
    assert count_minima(delta, low) == 1
    assert count_minima(delta, high) == 2
    for _ in range(26):
        middle = (low + high) / 2
        if count_minima(delta, middle) == 2:
            high = middle
        else:
            low = middle
    return (low + high) / 2


bistability = {}
for d in (0.15, 0.30, 0.60):
    bistability[d] = bistability_direct(d)
    formula = (t**(2 / 3) + (d / 2)**(2 / 3))**1.5
    assert abs(bistability[d] - formula) < 1e-4

# Random dimers: alternate hole diagonalization and lattice relaxation
rng = np.random.default_rng(7)
samples = 10000
levels = np.sort(rng.normal(0, sigma, (samples, 2)), axis=1)
occupation = np.tile([1.0, 0.0], (samples, 1))
matrices = np.zeros((samples, 2, 2))
matrices[:, 0, 1] = matrices[:, 1, 0] = -t
for _ in range(60):
    for site in range(2):
        matrices[:, site, site] = (levels[:, site]
                                   - 2 * ep_example * occupation[:, site])
    occupation = np.linalg.eigh(matrices)[1][:, :, 0]**2
fraction_sampled = np.mean(occupation[:, 0] - occupation[:, 1] > m_star)
fraction_formula = erfc(m_star * (threshold_formula(0.0) - ep_example) / sigma)
assert abs(fraction_sampled - fraction_formula) < 0.02


def quantum_dimer(delta, ep, omega, thermal=0.0, size=120):
    """Polarization and lowest splitting with a quantum lattice mode."""
    lower = np.diag(np.sqrt(np.arange(1, size)), 1)
    sx = np.array([[0.0, 1.0], [1.0, 0.0]])
    sz = np.diag([1.0, -1.0])
    one = np.eye(size)
    h = (np.kron(-t * sx - delta / 2 * sz, one)
         + np.kron(np.eye(2), omega * np.diag(np.arange(size)))
         - np.sqrt(ep * omega / 2) * np.kron(sz, lower + lower.T))
    values, vectors = np.linalg.eigh(h)
    signs = np.repeat([1.0, -1.0], size)
    polarization = signs @ vectors**2
    if thermal == 0.0:
        mean = polarization[0]
    else:
        weights = np.exp(-(values - values[0]) / thermal)
        mean = weights @ polarization / weights.sum()
    return mean, values[1] - values[0]


# A slow quantum lattice must recover the classical-lattice result
m_slow = quantum_dimer(delta_example, ep_example, 0.005)[0]
assert abs(m_slow - m_example) < 0.01
m_quantum = quantum_dimer(delta_example, ep_example, phonon)[0]
m_check = quantum_dimer(delta_example, ep_example, phonon, size=160)[0]
assert abs(m_quantum - m_check) < 1e-8
m_warm = quantum_dimer(delta_example, ep_example, phonon, kT)[0]
threshold_quantum = brentq(
    lambda ep: quantum_dimer(delta_example, ep, phonon)[0] - m_star,
    0.05, 1.5, xtol=1e-6)
threshold_warm = brentq(
    lambda ep: quantum_dimer(delta_example, ep, phonon, kT)[0] - m_star,
    0.05, 1.5, xtol=1e-6)
splitting = quantum_dimer(0.0, direct_thresholds[0], phonon)[1]


def star_occupation(bond_transfer, ep):
    """Occupation of a deep centre with six equal neighbours."""
    site_levels = np.zeros(neighbours + 1)
    site_levels[0] = -delta_example
    n = np.zeros(neighbours + 1)
    n[0] = 1.0
    for _ in range(500):
        h = np.diag(site_levels - 2 * ep * n)
        h[0, 1:] = h[1:, 0] = -bond_transfer
        n = np.linalg.eigh(h)[1][:, 0]**2
    return n[0]


star_same_bond = star_occupation(t, ep_example)
star_same_bond_bare = star_occupation(t, 0.0)
star_same_total = star_occupation(t / np.sqrt(neighbours), ep_example)
field_bias = field_MV_cm * 1e8 * distance * 1e-10
field_shift = threshold_formula(0.0) - threshold_formula(field_bias)
transfer_shift = threshold_formula(0.0, 1.1 * t) - threshold_formula(0.0)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("transfer t", t, "eV", 2)
show("relaxation energy E_p", ep_example, "eV", 2)
show("level difference Delta", delta_example, "eV", 2)
show("site-energy width sigma", sigma, "eV", 2)
show("phonon energy", phonon, "eV", 2)
show("O-O distance", distance, "angstrom", 1)
show("oxygen mass used", mass_u, "u", 1)
show("criterion m*", m_star, "", 2)
show("criterion, deep-site occupation", (1 + m_star) / 2, "", 2)
show("stiffness K", K, "eV/angstrom^2", 2)
for d, value in zip(deltas, direct_thresholds):
    show(f"localization threshold, Delta={d:.2f} eV", value, "eV")
show("Delta that needs no lattice", delta_limit, "eV")
for d, value in bistability.items():
    show(f"bistability threshold, Delta={d:.2f} eV", value, "eV")
show("symmetric m at E_p=0.9t", abs(m_below))
show("symmetric m at E_p=1.2t", m_above)
show("example m, rigid lattice", m_bare)
show("example m, relaxed lattice", m_example)
show("deep-site occupation, rigid", (1 + m_bare) / 2)
show("deep-site occupation, relaxed", (1 + m_example) / 2)
show("deep-site distortion", x_example[0], "angstrom")
show("shallow-site distortion", x_example[1], "angstrom")
show("unequal-distortion gain, Delta=0", abs(gain_sym), "eV")
show("unequal-distortion gain, example", gain_example, "eV")
show("slope of gain with Delta", slope)
show("weak-bias amplification", amplification, "", 2)
for name, account in (("Delta=0", account_sym), ("example", account_dis)):
    show(f"at threshold, {name}, transfer cost", account[0], "eV")
    show(f"at threshold, {name}, site gain", account[1], "eV")
    show(f"at threshold, {name}, lattice gain", account[2], "eV")
show("lattice gain saved by disorder", lattice_saving, "eV")
show("trapped fraction, formula", fraction_formula, "", 3)
show("trapped fraction, sampled", fraction_sampled, "", 3)
show("quantum lattice m, 0 K", m_quantum)
show("quantum lattice m, 300 K", m_warm)
show("quantum threshold, example Delta, 0 K", threshold_quantum, "eV")
show("quantum threshold, example Delta, 300 K", threshold_warm, "eV")
show("spacing of two lowest levels, Delta=0, at threshold", splitting, "eV")
show("thermal energy at 300 K", kT, "eV")
show("six neighbours, same bond t, occupation", star_same_bond)
show("same, rigid lattice, occupation", star_same_bond_bare)
show("six neighbours, same total t, occupation", star_same_total)
show("oxide field", field_MV_cm, "MV/cm", 1)
show("field bias between sites", field_bias, "eV")
show("threshold shift from field, magnitude", field_shift, "eV")
show("threshold shift for 10% larger t", transfer_shift, "eV")
print("success")
```

Output:

```
transfer t: 0.50 eV
relaxation energy E_p: 0.45 eV
level difference Delta: 0.30 eV
site-energy width sigma: 0.20 eV
phonon energy: 0.06 eV
O-O distance: 2.6 angstrom
oxygen mass used: 16.0 u
criterion m*: 0.60
criterion, deep-site occupation: 0.80
stiffness K: 13.78 eV/angstrom^2
localization threshold, Delta=0.00 eV: 0.6250 eV
localization threshold, Delta=0.15 eV: 0.5000 eV
localization threshold, Delta=0.30 eV: 0.3750 eV
localization threshold, Delta=0.60 eV: 0.1250 eV
Delta that needs no lattice: 0.7500 eV
bistability threshold, Delta=0.15 eV: 0.7260 eV
bistability threshold, Delta=0.30 eV: 0.8713 eV
bistability threshold, Delta=0.60 eV: 1.1194 eV
symmetric m at E_p=0.9t: 0.0000
symmetric m at E_p=1.2t: 0.5528
example m, rigid lattice: 0.2873
example m, relaxed lattice: 0.6703
deep-site occupation, rigid: 0.6437
deep-site occupation, relaxed: 0.8352
deep-site distortion: 0.2134 angstrom
shallow-site distortion: 0.0421 angstrom
unequal-distortion gain, Delta=0: 0.0000 eV
unequal-distortion gain, example: 0.0507 eV
slope of gain with Delta: 0.1915
weak-bias amplification: 10.00
at threshold, Delta=0, transfer cost: 0.1000 eV
at threshold, Delta=0, site gain: 0.0000 eV
at threshold, Delta=0, lattice gain: 0.1125 eV
at threshold, example, transfer cost: 0.1000 eV
at threshold, example, site gain: 0.0900 eV
at threshold, example, lattice gain: 0.0675 eV
lattice gain saved by disorder: 0.0450 eV
trapped fraction, formula: 0.458
trapped fraction, sampled: 0.453
quantum lattice m, 0 K: 0.6360
quantum lattice m, 300 K: 0.6179
quantum threshold, example Delta, 0 K: 0.4107 eV
quantum threshold, example Delta, 300 K: 0.4298 eV
spacing of two lowest levels, Delta=0, at threshold: 0.0109 eV
thermal energy at 300 K: 0.0259 eV
six neighbours, same bond t, occupation: 0.6633
same, rigid lattice, occupation: 0.5608
six neighbours, same total t, occupation: 0.8631
oxide field: 5.0 MV/cm
field bias between sites: 0.1300 eV
threshold shift from field, magnitude: 0.1083 eV
threshold shift for 10% larger t: 0.0625 eV
success
```
